# Dipole cancellation by the octopolar reconstruction of rock-salt (111)

## Question

A rock-salt crystal has cubic lattice constant $a$. Its ions sit at $\tfrac a2(i,j,k)$ with integer $i,j,k$ and carry the charge $q(-1)^{i+j+k}$. It is cut into a slab whose faces are (111) planes, numbered $p=0,1,\dots,P-1$ from the bottom, with $P$ even and $P\ge 6$. Plane 0 holds cations and plane $P-1$ holds anions.

The outermost plane on each face is occupied to a fraction $x_1$ and the next plane to a fraction $x_2$. All other planes are full. Every ion is a rigid point charge at its ideal position and keeps its bulk charge $\pm q$; this is the meaning of "no electronic charge transfer". In the octopolar p(2x2) reconstruction, $x_1=\tfrac14$ and $x_2=\tfrac34$.

The algebra is in atomic units, where a charge $q$ has the potential $q/r$. The $z$ axis points from plane 0 to plane $P-1$.

**(a)** Find the plane spacing $d$, the area $A_1$ per site of a full plane, and the number of sites per plane in a p(2x2) cell.

**(b)** Find the slab dipole per unit area for general $x_1$, $x_2$ and $P$.

**(c)** Find the mean field inside the slab and the condition for it to vanish. Apply it to the octopolar face, to the same face with the two occupations exchanged, and to the truncated crystal. How much charge would the truncated crystal have to transfer?

**(d)** Which field-free p(2x2) terminations of this family exist, and which of them has no total dipole?

**(e)** Explain the result of (d) by dividing the slab into cubes of eight ions.

**(f)** The argument so far uses plane averages. How deep does the lateral pattern of missing ions reach?

**(g)** Evaluate the results for an MgO-like film with $P=32$, and estimate the effects that the rigid-ion model leaves out. Use the rough values $a=4.2$ Å, $q=2$, a gap of 8 eV and a static relative permittivity of 10.

## Model answers

### (a) Geometry

The unit normal is $(1,1,1)/\sqrt3$, so an ion has the height

$$z=\frac a2\,\frac{i+j+k}{\sqrt3}=p\,d,\qquad p=i+j+k,\qquad d=\frac{a}{2\sqrt3}.$$

The sign of the charge depends on $p$ alone, so each plane holds one kind of ion and the kinds alternate.

The shortest translations within a plane are $\tfrac a2(1,-1,0)$ and $\tfrac a2(0,1,-1)$. Their cross product is $\tfrac{a^2}{4}(1,1,1)$, hence

$$A_1=\frac{\sqrt3\,a^2}{4},\qquad \sigma\equiv\frac{q}{A_1},$$

where $\pm\sigma$ is the charge density of a full plane. The p(2x2) cell doubles both translations. Its area is $4A_1$ and it has four sites per plane, so occupations of one and three quarters mean one and three ions per cell.

### (b) Slab dipole

The plane densities, from the bottom, are

$$\sigma x_1,\ -\sigma x_2,\ +\sigma,\ -\sigma,\ \dots,\ +\sigma,\ -\sigma,\ +\sigma x_2,\ -\sigma x_1 .$$

They sum to zero for any $x_1,x_2$, so the dipole does not depend on the origin of $z$. Let $C_j=\sum_{p\le j}\sigma_p$ be the charge per area up to and including plane $j$, with $C_{-1}=0$. Since $\sigma_p=C_p-C_{p-1}$,

$$\frac{\mu}{A}=d\sum_{p=0}^{P-1}p\,(C_p-C_{p-1})
=d\left[\sum_{p=0}^{P-1}pC_p-\sum_{p=0}^{P-2}(p+1)C_p\right]
=d\left[(P-1)C_{P-1}-\sum_{p=0}^{P-2}C_p\right].$$

Neutrality gives $C_{P-1}=0$, which leaves $\mu/A=-d\sum_{j=0}^{P-2}C_j$.

Write $c=x_1-x_2$. In units of $\sigma$, the sums $C_j$ are

$$C_0=x_1;\qquad C_1,\dots,C_{P-3}=c,\ c+1,\ c,\ \dots,\ c;\qquad C_{P-2}=c+x_2=x_1 .$$

The middle group has $P-3$ members. It begins and ends with $c$, so $c+1$ occurs $(P-4)/2$ times. The group adds up to

$$(P-3)c+\frac{P-4}{2}=(P-3)\left(c+\tfrac12\right)-\tfrac12 .$$

Adding the two end values $x_1$ gives

$$\boxed{\frac{\mu}{A}=-\sigma d\left[2x_1-\tfrac12+(P-3)\left(x_1-x_2+\tfrac12\right)\right]}$$

The first two terms belong to the faces. The last term grows with thickness and is the macroscopic dipole that has to be removed.

### (c) Mean field

A sheet of density $s$ produces a field of size $2\pi s$ pointing away from it on both sides. Between planes $j$ and $j+1$, the charge $C_j$ below gives $+2\pi C_j$. The charge above is $-C_j$ by neutrality, and its field, directed towards it, is also $+2\pi C_j$. The total is $4\pi C_j$.

In the interior, $C_j$ alternates between $\sigma c$ and $\sigma(c+1)$ over equal distances, so the mean field is

$$\boxed{E=4\pi\sigma\left(x_1-x_2+\tfrac12\right)}$$

It vanishes if and only if $x_2-x_1=\tfrac12$. The condition does not contain $q$.

- **Octopolar face.** Here $\tfrac34-\tfrac14=\tfrac12$, so $E=0$ with every ion at its bulk charge. The two outer planes together carry $\tfrac14\sigma-\tfrac34\sigma=-\tfrac12\sigma$. The interior sums $C_j$ then alternate between $-\tfrac12\sigma$ and $+\tfrac12\sigma$, and the fields in successive gaps cancel in pairs.
- **Exchanged occupations.** With $x_1=\tfrac34$ and $x_2=\tfrac14$, $E=4\pi\sigma$. The order of the two planes matters.
- **Truncated crystal.** With $x_1=x_2=1$, $E=2\pi\sigma$, and (b) gives $\mu/A=-\sigma dP/2$, which is proportional to the number of planes.

Suppose the truncated crystal is to be healed by electrons instead. Let the charge of each bottom cation fall to $q-t$ and that of each top anion rise to $-q+t$. Every interior $C_j$ then drops by $t/A_1$, and

$$E=4\pi\left(\frac{\sigma}{2}-\frac{t}{A_1}\right)=0\quad\Rightarrow\quad t=\frac q2 .$$

Half the ionic charge per surface site must move from one face to the other. The octopolar face reaches the same interior sums by removing ions, and it needs $t=0$.

A slab with cations on both faces has odd $P$ and shows the same condition in another way. Its full planes contribute a net $+\sigma$ and its outer planes $2\sigma(x_1-x_2)$, so its total charge per area is $2\sigma(x_1-x_2+\tfrac12)$. With bulk ionic charges it is neutral only if $x_2-x_1=\tfrac12$. Its plane densities are mirror-symmetric, so its dipole along $z$ then vanishes for any $x_1$. The slab with unlike faces is therefore the more demanding case.

### (d) Field-free terminations and the total dipole

With $n_1=4x_1$ and $n_2=4x_2$ ions per cell, the condition reads $n_2=n_1+2$. For values from 1 to 4 there are two solutions: $(1,3)$, the octopolar face, and $(2,4)$, a half-filled outer plane on a full one. Any two of the four sites form rows, so the true cell of the second pattern is the smaller p(2x1), which fits twice into p(2x2). A vanishing field therefore does not single out the octopole.

For $E=0$ the dipole of (b) reduces to

$$\frac{\mu}{A}=-\sigma d\left(2x_1-\tfrac12\right),$$

which is independent of $P$ and vanishes only for $x_1=\tfrac14$. The octopolar slab has no total dipole, while the half-filled one keeps a finite dipole $-\sigma d/2$.

The potential shows how this is shared between the faces. Take the vacuum below the slab as zero, so that $V_0=0$ and $V_{j+1}=V_j-4\pi C_jd$. With $C_0=\sigma x_1$ and interior sums $\mp\tfrac12\sigma$,

$$V_1=-4\pi\sigma d\,x_1,\qquad V_2=V_1+2\pi\sigma d,\qquad V_3=V_1,\ \dots$$

The potential is linear between planes, so its interior mean is the average of $V_1$ and $V_2$:

$$\boxed{\bar V=4\pi\sigma d\left(\tfrac14-x_1\right)}$$

For point ions, the octopolar face has no potential step between vacuum and interior. The half-filled cation face at the bottom has the step $-\pi\sigma d$. The half-filled anion face at the top has the step $+\pi\sigma d$, measured from the vacuum above it.

### (e) The eight-ion cube

Take a cube of edge $a/2$ with ions at $\tfrac a4(s_1,s_2,s_3)$, where each $s_i=\pm1$, and charges $-q\,s_1s_2s_3$. The corner $(-,-,-)$ is then a cation. A moment of the cube is

$$\sum_{s_1,s_2,s_3}(-q\,s_1s_2s_3)\left(\frac a4\right)^{l+m+n}s_1^{\,l}s_2^{\,m}s_3^{\,n},$$

and it factorizes into sums such as $\sum_{s_1}s_1^{\,l+1}$, which vanishes unless $l$ is odd. All of $l,m,n$ must be odd for a non-zero result. The charge, the dipole and all second moments therefore vanish. The first surviving moment is

$$\sum q_i x_iy_iz_i=-8q\left(\frac a4\right)^3=-\frac{qa^3}{8},$$

an octopole, which gives the reconstruction its name.

Seen along [111], the cube has the plane charges $q(1,-3,3,-1)$. Repeating it by the translations $a(l,m,n)$ builds the crystal. Cubes with equal $l+m+n$ form a layer with one cube per p(2x2) cell, and the next layer lies higher by $a/\sqrt3=2d$. The numbers of ions per cell add up as

$$\begin{array}{c|cccccc}
\text{plane}&0&1&2&3&4&\cdots\\ \hline
\text{first layer}&1&3&3&1&&\\
\text{second layer}&&&1&3&3&\cdots\\
\text{third layer}&&&&&1&\cdots\\ \hline
\text{sum}&1&3&4&4&4&\cdots
\end{array}$$

and the top ends with 3 and 1. A stack of whole cubes is the octopolar slab: each apex ion sits on its three nearest neighbours in the second plane, and the fourth site there is empty. Every cube has zero dipole, so the slab has zero dipole at any thickness and for any $q$.

One layer of cubes also shows why there is no step. Its cumulative charges are $\tfrac14\sigma,-\tfrac12\sigma,\tfrac14\sigma,0$, so its plane-averaged potential at its four planes is $0,-\pi\sigma d,+\pi\sigma d,0$. This potential is confined to the layer and averages to zero.

### (f) Lateral structure

Between planes the potential obeys Laplace's equation. A component varying as $e^{i\mathbf G\cdot\boldsymbol\rho}$ along the surface satisfies $V_G''=G^2V_G$, so away from its source it decays as $e^{-G|z|}$. The p(2x2) pattern is hexagonal with period $\sqrt2\,a$, and its smallest wave vector is

$$G=\frac{4\pi}{\sqrt3\,\sqrt2\,a}=\frac{4\pi}{\sqrt6\,a},\qquad Gd=\frac{4\pi}{6\sqrt2}\approx1.48 .$$

The longest wave loses a factor $e^{-1.48}\approx0.23$ per plane. With $a=4.2$ Å the decay length $1/G$ is 0.82 Å, shorter than the plane spacing.

Site potentials of the 32-plane slab in (g) were computed by an Ewald sum for charges periodic in two dimensions. Relative to a cation site in mid-slab, the apex site lies at $+2.31$ V. Cation sites in planes 2 and 4 lie at $-3.08$ V and $+0.31$ V. (Each plane has four sites; one was followed.) The apex site lies in the source of the pattern, so the decay law does not apply to it. Between planes 2 and 4 the sign changes because the wave carries a phase. The site followed in plane 4 lies directly above the empty anion site of plane 1, which acts as a positive charge; there $\cos(\mathbf G\cdot\boldsymbol\rho)=1$ for all six shortest $\mathbf G$, with $\boldsymbol\rho$ measured from the empty site. The site followed in plane 2 lies off that axis, and each cosine is $-\tfrac12$.

A shift by six planes, $\tfrac a2(2,2,2)$, is purely vertical and leaves the phase unchanged. From plane 4 to plane 10 the deviation falls by the factor $1.34\times10^{-4}$, against $e^{-6Gd}=1.38\times10^{-4}$. The 3% difference has the size expected from shorter waves. By its faster decay alone, the next one, with wave vector $\sqrt3\,G$, is weaker than the first by the factor $e^{-0.73\times3\times1.48}\approx0.04$ at plane 4, three planes above the vacancy.

In mid-slab the cation and anion sites are at $-23.97$ V and $+23.97$ V relative to vacuum. A direct sum over the bulk crystal gives the Madelung constant 1.74756. Since $1\,e/$Å corresponds to 14.40 V, the bulk site potential has the magnitude $1.74756\times2\times14.40/2.1=23.97$ V. The interior is bulk-like, with no offset.

### (g) An MgO-like film

**Polar field.** The geometry gives $d=1.212$ Å, $A_1=7.638$ Å$^2$ and a thickness $31d=37.6$ Å. The plane density is $\sigma=2/7.638=0.2618\,e/$Å$^2$, or 419.5 µC/cm$^2$. For the truncated film,

$$E=2\pi\times0.2618\times14.40=23.7\ \text{V/Å}\quad(2369\ \text{MV/cm}).$$

The mean field times the thickness is 890 V, or 89 V after division by the permittivity. The exact drop from plane 0 to plane 31, $4\pi|\mu/A|$, is 919 V, because the first and last gaps both carry the full field $4\pi\sigma$. The screened drop reaches the gap at $8\times10/23.7=3.4$ Å, less than three plane spacings. A continuum permittivity is crude at that scale, but the conclusion has a wide margin: an insulating truncated film of this thickness cannot keep its bulk charges. In the thick-film limit it must transfer $q/2=1$ electron per surface site. The octopolar film has neither the field nor this need. The half-filled film also has no field, but its unscreened step is $-14.4$ V at the cation face and $+14.4$ V at the anion face, each measured from the adjacent vacuum.

**Relaxation.** If the apex cation of the bottom face moves inward by $\delta$, the first gap, with field $4\pi\sigma/4$, becomes shorter. The interior potential rises by $\pi\sigma\delta$, which is 1.18 V for $\delta=0.1$ Å, unscreened.

**Local charge redistribution.** Lowering the apex charge by $\Delta$ per cell and raising the second plane by the same amount changes only $C_0$. The step is $4\pi\Delta d/(4A_1)$, or 0.72 V for $\Delta=0.1\,e$. Like relaxation, it leaves the interior field at zero. Both effects can give the slab a finite dipole, but not one that grows with thickness.

**Wrong coverage.** If 1% of the apex ions are missing on both faces, $x_1$ falls by 0.0025 and a field of size $4\pi\sigma\times0.0025=11.8$ MV/cm appears. Screening reduces it to 1.2 MV/cm, below a rough breakdown field of 10 MV/cm. Its drop would still reach the gap at a thickness of about 700 Å (70 nm) unless other charges compensate it.

**Disorder at 300 K.** Plane averages do not depend on which second-plane site is empty, but the energy does. Emptying a site next to the apex ion and filling the distant one costs 5.75 eV per cell in Coulomb energy when it is done in every cell of one face. A single such move costs 13.6 eV, because it lacks the attraction between the parallel in-plane dipoles of neighbouring cells. Both are far above $kT=0.026$ eV. Short-range repulsion and relaxation are omitted, so this is a scale and not a defect energy.

**The real case.** The lattice constant, gap and permittivity are rough values for MgO, and $q=2$ is its formal charge. Covalency does not weaken the polar field in the way a common scaling of all charges would. Suppose each bond lowers the size of the charge on both its ions by $\beta$. A bulk ion then carries $q-6\beta$, but an ion on the truncated face has only three bonds and carries $q-3\beta$. The sums $C_j$ per site alternate between $q-3\beta$ and $3\beta$, and their mean is still $q/2$. The truncated field is therefore set by the formal charge, and in the same model the octopolar field stays zero. The assumption of a clean surface is easily broken, since MgO takes up hydroxyl from moist air. One proton per site on a full anion plane changes its charge from $-2$ to $-1$ per site. This is the shift $q/2$ found in (c), so such a face is compensated without the octopolar pattern. The cation face needs the opposite shift, for example one OH$^-$ per site, for the slab to be neutral and free of field. Zero field shows that a termination is electrostatically possible; which one forms depends on surface energies and on the surrounding gas.
